# Solution key: the Barnett–Lothe tensor $L$ for a line in tungsten

**Question.** A straight model dislocation lies along $x_3=[1\bar10]$ in an infinite, linearly elastic tungsten crystal, with Burgers vector $b$ along $x_1=[110]$; $x_2=[001]$. Its elastic energy per length between radii $r_0$ and $R$ is $\frac{b^2L_{11}}{4\pi}\ln(R/r_0)$. Find $L_{11}$.

**Data** (room temperature, compiled by D. N. Blaschke): $C_{11}=$ 522.39 GPa, $C_{12}=$ 204.37 GPa, $C_{44}=$ 160.58 GPa. In the rotated axes the in-plane constants are
$$c_{11}=\tfrac12(C_{11}+C_{12}+2C_{44}),\quad c_{22}=C_{11},\quad c_{12}=C_{12},\quad c_{66}=C_{44}.$$

**Conventions.** Let $m=(\cos\theta,\sin\theta,0)$, $n=(-\sin\theta,\cos\theta,0)$ and $(ab)_{jk}=a_iC_{ijkl}b_l$. With $Q=(mm)$, $R=(mn)$, $T=(nn)$,
$$N_1=-T^{-1}R^T,\quad N_2=T^{-1},\quad N_3=RT^{-1}R^T-Q.$$
With $\langle\cdot\rangle$ the average over $0\le\theta\le\pi$, $S=\langle N_1\rangle$, $H=\langle N_2\rangle$, $L=-\langle N_3\rangle$. In the energy formula $R$ is a radius; elsewhere it is this matrix.

The mirror plane normal to $x_3$ decouples the in-plane block. Reversing $\theta$ reverses the diagonal of $N_1$ and the off-diagonal entries of $N_2$ and $N_3$ in this block, so these average to zero.

## Wrong attempt (the answer below is incorrect)

1. The averages give $S_{12}=$ −0.30523 and $H_{11}=$ 0.0040768 GPa$^{-1}$.
2. $S$ is antisymmetric, so $S_{21}=-S_{12}$.
3. The 11 entry of $HL-SS=I$ then gives
$$L_{11}=\frac{1-S_{12}^2}{H_{11}}=\text{222.439 GPa}\quad\textbf{(wrong)}.$$

## Symptom

Direct averaging gives $S_{21}=$ 0.30569, which differs from $-S_{12}$. Had the attempt started from $S_{21}$, step 3 would have read $(1-S_{21}^2)/H_{11}=$ 222.370 GPa. One assumption yields two values of the same $L_{11}$.

## Faulty line

Step 2 is at fault. The antisymmetric matrices are $LS$ and $SH$, not in general $S$.

## Mended derivation

**Eigenvectors.** Take displacement $a f(z)$ and stress function $b f(z)$, where $z=x_1+px_2$ and $b$ now denotes a Stroh vector. Equilibrium gives $N\xi=p\,\xi$ at $\theta=0$, with
$$N=\begin{pmatrix}N_1&N_2\\N_3&N_1^T\end{pmatrix},\qquad \xi=\begin{pmatrix}a\\b\end{pmatrix}.$$
In the turned axes $z=(\cos\theta+p\sin\theta)\,[\,m\cdot x+p(\theta)\,n\cdot x\,]$, so $\xi$ is unchanged and
$$p(\theta)=\frac{-\sin\theta+p\cos\theta}{\cos\theta+p\sin\theta}=\frac{d}{d\theta}\ln(\cos\theta+p\sin\theta).$$

**Average.** For $\operatorname{Im}p>0$ the logarithm's argument runs from $1$ to $-1$ through the upper half-plane, so $\langle p(\theta)\rangle=i$. The conjugate root gives $-i$.

**Closed forms.** Let the columns of $A$ and $B$ be the three $a$ and $b$ with $\operatorname{Im}p>0$, for distinct $p$, normalised by $2a\cdot b=1$. The symmetry of $\begin{pmatrix}0&I\\I&0\end{pmatrix}N$ makes the eigenvectors orthogonal in that metric. Completeness then gives $AB^T+\bar A\bar B^T=I$, while $AA^T$ and $BB^T$ are purely imaginary. Hence
$$\langle N\rangle=\begin{pmatrix}S&H\\-L&S^T\end{pmatrix},\quad S=i(2AB^T-I),\quad H=2iAA^T,\quad L=-2iBB^T.$$
All three are real, being averages of real matrices.

**Identities.** The eigenvalues of $\langle N\rangle$ are $\pm i$, so $\langle N\rangle^2=-I$. Its blocks read
$$HL-SS=I,\qquad SH+HS^T=0,\qquad LS+S^TL=0.$$
Since $H$ and $L$ are symmetric, $SH$ and $LS$ are antisymmetric. These identities extend to repeated $p$ by continuity of the averages.

**Positivity.** For positive definite strain energy, $T^{-1}$ is positive definite, hence so is $H$. The form $-v\cdot N_3v$ is the minimum over $w$ of the quadratic energy form of $v\otimes m+w\otimes n$. It vanishes only for $v\parallel n(\theta)$, a direction that turns with $\theta$, so $L$ is positive definite.

**Answer.** Antisymmetry of $SH$ gives $S_{21}=-\rho S_{12}$ with $\rho=H_{22}/H_{11}$. Therefore
$$L_{11}=\frac{1+S_{12}S_{21}}{H_{11}}=\frac{1-\rho S_{12}^2}{H_{11}}=\textbf{222.404 GPa}.$$
The direct average $-\langle N_3\rangle_{11}$ gives the same value.

## Size of the error

$$\frac{L_{11}^{\text{wrong}}-L_{11}}{L_{11}}=\frac{(\rho-1)S_{12}^2}{1-\rho S_{12}^2}$$

For the tungsten data this is 0.015 %. The wrong value is too high, and the line energy is too high by the same fraction.

**Isotropic limit.** With Lamé constants $\lambda,\mu$ and $\nu=\lambda/[2(\lambda+\mu)]$,
$$-N_3=\frac{2\mu}{1-\nu}\,m\otimes m+\mu\,e_3\otimes e_3,\qquad L=\operatorname{diag}\!\left(\frac{\mu}{1-\nu},\frac{\mu}{1-\nu},\mu\right).$$
Here $H_{11}=H_{22}$, so $\rho=1$ and the error is zero. An isotropic model assumed to have $\lambda=C_{12}$ and $\mu=C_{44}$ gives $L_{11}=$ 223.027 GPa by either route. Agreement in the isotropic limit therefore cannot expose the slip.